**Slope boundary on a spiral hillock after a supersaturation change**

After a sudden change of supersaturation, the boundary between old and new hillock slopes approaches the new straight-step speed v, provided that v does not depend on terrace width. Here rc is the critical radius, K = ωrc/v is the scaled rotation rate, and Λ is the depletion length in v = v0/(1 + Λ/λ) for terrace width λ. The program integrates the full spiral equation through a rise and a fall of supersaturation. It asserts that the boundary speed agrees with the line-tension formula within 0.4% and with the new step speed within 3%, and that the boundary drifts by less than 0.2 step heights. The output gives 1.488 and 0.655 old step speeds, where the new step speeds are 1.500 and 0.667. Step trains in which each step's speed depends only on the width of the terrace ahead are asserted to follow the shock and fan formulas within 1%, and in the supply-limited case the boundary drift must stay below 5% of the step travel. The sharp shock depends on this rule: if both adjoining terraces count equally, the widths oscillate instead. For rough potassium dihydrogen phosphate parameters, the simple law puts the boundary at 300 µm after 100 s. With depletion and diffusion along the face, which the program leaves out, it lies at about 289 µm. The printed fan edges, 273 and 282 µm, come from a local depletion law that fails in a zone narrower than the 20 µm diffusion layer.

## Program and output

```python
"""
Result under test: after a sudden change of supersaturation, the boundary
between the old and new slopes of a spiral hillock moves outward at the NEW
step speed v, if v does not depend on terrace width. Line tension adds a lag.
If v depends only on the width of the terrace ahead, the step trains show
a kinematic wave instead.

Symbols: r radius, psi(r,t) polar angle of the spiral step, rc critical radius,
v speed of a straight step, omega rotation rate, K = omega*rc/v,
Lambda depletion length in v = v0/(1 + Lambda/width).
Spiral runs use old rc = 1 and old v = 1; v scales as the supersaturation,
and rc as its inverse.
"""
import numpy as np
from scipy.constants import k as k_boltzmann, N_A
from scipy.integrate import solve_ivp
from scipy.optimize import brentq


# ---------- steady spiral by two-sided shooting ----------
def rotation_constant(outer_radius):
    match_radius = 2.0

    def slope_equation(r, p, omega):
        g = 1 + (r * p)**2
        return ((r * omega - np.sqrt(g)) * g - 2 * p - r**2 * p**3) / r

    def mismatch(omega):
        start = 1e-3
        options = dict(method="Radau", rtol=1e-8, atol=1e-10, args=(omega,))
        inner = solve_ivp(slope_equation, (start, match_radius),
                          [-0.5 + omega * start / 3], **options)
        far_slope = -omega * outer_radius / (outer_radius - 1)
        outer = solve_ivp(slope_equation, (outer_radius, match_radius),
                          [far_slope], **options)
        assert inner.success and outer.success
        return inner.y[0, -1] - outer.y[0, -1]

    return brentq(mismatch, 0.30, 0.36, xtol=1e-9)


K = rotation_constant(60.0)
K_short = rotation_constant(30.0)
width_factor = 2 * np.pi / K
width_factor_shift = abs(width_factor - 2 * np.pi / K_short)
assert width_factor_shift < 1e-3


# ---------- time-dependent spiral through a switch ----------
def switched_spiral(ratio, dr, size=200.0):
    n = int(round(size / dr))
    r = (np.arange(n) + 0.5) * dr

    def angle_rate(t, psi, v, rc):
        ext = np.concatenate(([psi[0] + dr / (2 * rc)], psi,
                              [2 * psi[-1] - psi[-2]]))
        p = (ext[2:] - ext[:-2]) / (2 * dr)
        # upwind-biased slope, since information travels outward
        p[2:-1] = (2 * psi[3:] + 3 * psi[2:-1] - 6 * psi[1:-2]
                   + psi[:-3]) / (6 * dr)
        second = (ext[2:] - 2 * ext[1:-1] + ext[:-2]) / dr**2
        g = 1 + (r * p)**2
        bend = (r * second + 2 * p + r**2 * p**3) / g
        return v * (np.sqrt(g) + rc * bend) / r

    options = dict(method="LSODA", lband=2, uband=1, rtol=1e-6, atol=1e-6)
    first = solve_ivp(angle_rate, (0, 1.4 * size), -0.4 * r,
                      t_eval=[1.4 * size], args=(1.0, 1.0), **options)
    assert first.success
    old = first.y[:, -1] - first.y[0, -1]
    omega_old = np.median(angle_rate(0, old, 1.0, 1.0))

    v, rc = ratio, 1 / ratio
    times = np.linspace(0, size / v, 241)
    run = solve_ivp(angle_rate, (0, times[-1]), old, t_eval=times,
                    args=(v, rc), **options)
    assert run.success
    rates = np.array([angle_rate(0, run.y[:, j], v, rc)
                      for j in range(len(times))])
    inside = np.median(rates[-1][r < 60])
    outside = np.median(rates[120][r > 150])
    middle = (inside + outside) / 2
    front, front_angle = np.zeros(len(times)), np.zeros(len(times))
    for j in range(len(times)):
        signal = (rates[j] - middle) * np.sign(inside - outside)
        found = np.where(signal > 0)[0]
        if len(found):
            i = min(found[-1], n - 2)
            part = signal[i] / (signal[i] - signal[i + 1])
            front[j] = r[i] + np.clip(part, 0, 1) * dr
            front_angle[j] = np.interp(front[j], r, run.y[:, j])
    use = front > 20
    a, b = 40.0, 160.0
    ta, tb = np.interp([a, b], front[use], times[use])
    angles = np.interp([a, b], front[use], front_angle[use])
    predicted_time = (b - a + rc * np.log((b - rc) / (a - rc))) / v
    return dict(width=2 * np.pi / omega_old,
                speed=(b - a) / (tb - ta),
                predicted=(b - a) / predicted_time,
                lag=v * tb - b,
                drift=(angles[1] - angles[0]) / (2 * np.pi),
                apex=inside * (tb - ta) / (2 * np.pi))


sigma_old, sigma_new = 0.02, 0.03
ratio = sigma_new / sigma_old
coarse = switched_spiral(ratio, 0.5)
rise = switched_spiral(ratio, 0.25)
fall = switched_spiral(1 / ratio, 0.25)
# second-order grid error in the core limits the agreement of the widths
assert abs(rise["width"] / width_factor - 1) < 0.01
for case, new_speed in ((rise, ratio), (fall, 1 / ratio)):
    assert abs(case["speed"] / case["predicted"] - 1) < 0.004
    assert abs(case["speed"] / new_speed - 1) < 0.03
    assert abs(case["drift"]) < 0.2 and case["apex"] > 2


# ---------- step trains whose speed depends on terrace width ----------
def step_train(width_in, width_out, law, n_in, n_out, times):
    start = np.concatenate((-width_in * np.arange(n_in, 0, -1),
                            width_out * np.arange(n_out + 1)))

    def velocity(t, x):
        return law(np.append(np.diff(x), width_out))

    run = solve_ivp(velocity, (0, times[-1]), start, t_eval=times,
                    rtol=1e-7, atol=1e-7)
    assert run.success
    return run.y


def width_profile(x):
    return (x[1:] + x[:-1]) / 2, np.diff(x)


def depleted(width):
    return 1 / (1 + 1 / width)


wide, narrow = 3.0, 1.5
shock_times = np.array([100.0, 500.0])
train = step_train(wide, narrow, depleted, 120, 30, shock_times)
places = []
for j in range(2):
    centre, gap = width_profile(train[:, j])
    places.append(np.interp((wide + narrow) / 2, gap[::-1], centre[::-1]))
shock_speed = (places[1] - places[0]) / (shock_times[1] - shock_times[0])
shock_formula = 1 / ((1 + 1 / wide) * (1 + 1 / narrow))
assert abs(shock_speed / shock_formula - 1) < 0.01

fan_time, fan_speed = 1500.0, 0.45
train = step_train(narrow, wide, depleted, 500, 50, np.array([fan_time]))
centre, gap = width_profile(train[:, 0])
fan_width = np.interp(fan_speed, centre / fan_time, gap)
fan_formula = 1 / (np.sqrt(1 / fan_speed) - 1)
assert abs(fan_width / fan_formula - 1) < 0.01

train = step_train(wide, narrow, lambda width: 0.4 * width, 350, 30,
                   np.array([0.0, 500.0]))
centre, gap = width_profile(train[:, 1])
still_drift = np.interp((wide + narrow) / 2, gap[::-1], centre[::-1])
still_travel = train[-1, 1] - train[-1, 0]
# smearing over the discrete steps shifts the midpoint as the root of time
assert abs(still_drift) < 0.05 * still_travel

# ---------- worked example: KDP from aqueous solution, rough inputs ----------
temperature = 303.0           # K
molar_mass = 136.1e-3         # kg/mol
density = 2340.0              # kg/m3
edge_energy = 0.020           # J/m2
step_height = 0.51e-9         # m
kinetic_coefficient = 1.0e-3  # m/s
solute_fraction = 0.10        # crystal volume per solution volume
diffusivity = 7.0e-10         # m2/s
layer = 20e-6                 # m
elapsed = 100.0               # s

volume = molar_mass / (density * N_A)
sigma = np.array([sigma_old, sigma_new])
rc = volume * edge_energy / (k_boltzmann * temperature * sigma)
width = width_factor * rc
speed = kinetic_coefficient * solute_fraction * sigma
slope = step_height / width
radius = speed[1] * elapsed
growth_before = slope[0] * speed[0]
growth_outside = slope[0] * speed[1]
growth_inside = slope[1] * speed[1]
lag = rise["lag"] * rc[0] + rc[1] * np.log(radius / (160 * rc[0]))

Lambda = kinetic_coefficient * step_height * layer / diffusivity
# depletion lowers the supersaturation at the face and widens the terraces
width_depleted = (width + np.sqrt(width**2 + 4 * width * Lambda)) / 2
fan_edges = speed[1] / (1 + Lambda / width_depleted)**2
step_depleted = speed[1] / (1 + Lambda / width_depleted[1])

# diffusion layer on a grid: bulk value fixed at 1, uptake at the face
uptake = Lambda / width_depleted[1]
n_layer = 200
dx = 1 / n_layer
matrix = (np.diag(np.full(n_layer, -2.0))
          + np.diag(np.ones(n_layer - 1), 1)
          + np.diag(np.ones(n_layer - 1), -1)) / dx**2
matrix[0, 0] = -2 * (1 / dx + uptake) / dx
matrix[0, 1] = 2 / dx**2
source = np.zeros(n_layer)
source[-1] = 1 / dx**2
face_value = np.linalg.solve(-matrix, source)[0]
assert abs(face_value - step_depleted / speed[1]) < 1e-8
slowest = np.min(-np.linalg.eigvals(matrix).real)
response = layer**2 / diffusivity / slowest
assert response < 0.05 * elapsed and lag < 0.05 * radius

print(f"K = omega rc/v: {K:.5f}")
print(f"terrace width / rc, shooting: {width_factor:.3f}")
print(f"  shift, outer radius 30 to 60 rc: {width_factor_shift:.1e}")
print(f"  spiral run, grid 0.50 rc: {coarse['width']:.3f}")
print(f"  spiral run, grid 0.25 rc: {rise['width']:.3f}")
print("Spiral runs, boundary from 40 to 160 old rc")
for name, case, new_speed in (("rise", rise, ratio),
                              ("fall", fall, 1 / ratio)):
    print(f"{name}: new/old step speed: {new_speed:.4f}")
    print(f"  boundary/old step speed: {case['speed']:.4f}")
    print(f"  same, with line-tension formula: {case['predicted']:.4f}")
    print(f"  lag at 160 old rc: {case['lag']:.2f} old rc")
    print(f"  boundary drift: {case['drift']:.3f} step heights")
    print(f"  apex rise meanwhile: {case['apex']:.2f} step heights")
print("Step trains, v0 = 1, Lambda = 1, widths 3 and 1.5")
print(f"shock speed, run: {shock_speed:.4f} v0")
print(f"shock speed, formula: {shock_formula:.4f} v0")
print(f"fan width at x/t = {fan_speed} v0, run: {fan_width:.4f} Lambda")
print(f"fan width, formula: {fan_formula:.4f} Lambda")
print(f"supply-limited: boundary drift {still_drift:.1f} Lambda")
print(f"supply-limited: outer step travel {still_travel:.1f} Lambda")
print("KDP example, rough inputs")
print(f"T {temperature:.0f} K, edge energy {edge_energy*1e3:.0f} mJ/m2")
print(f"molar mass {molar_mass*1e3:.1f} g/mol, "
      f"density {density/1e3:.2f} g/cm3")
print(f"molecular volume {volume*1e27:.4f} nm3, "
      f"step height {step_height*1e9:.2f} nm")
print(f"kinetic coefficient {kinetic_coefficient*1e6:.0f} um/s, "
      f"solute fraction {solute_fraction:.2f}")
print(f"diffusivity {diffusivity*1e12:.0f} um2/s, layer {layer*1e6:.0f} um")
for j, name in enumerate(("old", "new")):
    print(f"{name}: sigma {sigma[j]:.2f}, rc {rc[j]*1e9:.2f} nm, "
          f"width {width[j]*1e9:.1f} nm")
    print(f"  slope {slope[j]*1e3:.3f}e-3, step speed {speed[j]*1e6:.2f} um/s")
print(f"growth rate before switch: {growth_before*1e9:.2f} nm/s")
print(f"growth rate after, outside: {growth_outside*1e9:.2f} nm/s")
print(f"growth rate after, inside: {growth_inside*1e9:.2f} nm/s")
print(f"boundary radius after {elapsed:.0f} s: {radius*1e6:.1f} um")
print(f"apex rise in that time: {growth_inside*elapsed*1e9:.0f} nm")
print(f"lag, line tension and core: {lag*1e9:.0f} nm")
print(f"depletion length Lambda: {Lambda*1e9:.2f} nm")
print(f"widths with depletion, old and new: {width_depleted[0]*1e9:.1f}, "
      f"{width_depleted[1]*1e9:.1f} nm")
print(f"new-slope step speed with depletion: {step_depleted*1e6:.3f} um/s")
print(f"local-law fan edge speeds, inner and outer: {fan_edges[1]*1e6:.3f}, "
      f"{fan_edges[0]*1e6:.3f} um/s")
print(f"local-law fan edges after {elapsed:.0f} s: {fan_edges[1]*elapsed*1e6:.1f}, "
      f"{fan_edges[0]*elapsed*1e6:.1f} um")
print(f"solution response time: {response:.3f} s")
print(f"boundary radius in a half-speed sector: {radius/2*1e6:.1f} um")
print(f"new width if dissociation halves rc: {width[1]/2*1e9:.1f} nm")
print("every check passed")
```

It prints:

```
K = omega rc/v: 0.33096
terrace width / rc, shooting: 18.985
  shift, outer radius 30 to 60 rc: 3.7e-13
  spiral run, grid 0.50 rc: 18.994
  spiral run, grid 0.25 rc: 18.984
Spiral runs, boundary from 40 to 160 old rc
rise: new/old step speed: 1.5000
  boundary/old step speed: 1.4879
  same, with line-tension formula: 1.4884
  lag at 160 old rc: 1.41 old rc
  boundary drift: 0.007 step heights
  apex rise meanwhile: 9.56 step heights
fall: new/old step speed: 0.6667
  boundary/old step speed: 0.6546
  same, with line-tension formula: 0.6551
  lag at 160 old rc: 1.79 old rc
  boundary drift: 0.008 step heights
  apex rise meanwhile: 4.29 step heights
Step trains, v0 = 1, Lambda = 1, widths 3 and 1.5
shock speed, run: 0.4497 v0
shock speed, formula: 0.4500 v0
fan width at x/t = 0.45 v0, run: 2.0344 Lambda
fan width, formula: 2.0379 Lambda
supply-limited: boundary drift -8.1 Lambda
supply-limited: outer step travel 300.0 Lambda
KDP example, rough inputs
T 303 K, edge energy 20 mJ/m2
molar mass 136.1 g/mol, density 2.34 g/cm3
molecular volume 0.0966 nm3, step height 0.51 nm
kinetic coefficient 1000 um/s, solute fraction 0.10
diffusivity 700 um2/s, layer 20 um
old: sigma 0.02, rc 23.09 nm, width 438.3 nm
  slope 1.164e-3, step speed 2.00 um/s
new: sigma 0.03, rc 15.39 nm, width 292.2 nm
  slope 1.745e-3, step speed 3.00 um/s
growth rate before switch: 2.33 nm/s
growth rate after, outside: 3.49 nm/s
growth rate after, inside: 5.24 nm/s
boundary radius after 100 s: 300.0 um
apex rise in that time: 524 nm
lag, line tension and core: 100 nm
depletion length Lambda: 14.57 nm
widths with depletion, old and new: 452.4, 306.1 nm
new-slope step speed with depletion: 2.864 um/s
local-law fan edge speeds, inner and outer: 2.734, 2.816 um/s
local-law fan edges after 100 s: 273.4, 281.6 um
solution response time: 0.223 s
boundary radius in a half-speed sector: 150.0 um
new width if dissociation halves rc: 146.1 nm
every check passed
```
